# The relative energy shift of XANES spectra from two inequivalent atoms

**Q.** I have a system with two inequivalent atoms of the same element, A and B. I ran one core-hole calculation for each site and obtained two XANES curves. Each run prints its eigenvalues and its Fermi level, and the Fermi level is a property of the material, not of the site. So I set it to zero in both curves and add them. If you want absolute energies, I subtract the core eigenvalue from the empty-level eigenvalue. Why should I need anything more?

**A.** Start from what is measured. In atomic units, with fixed nuclei and no lifetime width, the golden rule gives

$$I(\omega)\propto\sum_f|\langle f|D|0\rangle|^2\,\delta(E_f-E_0-\omega),$$

where $E_0$ and $E_f$ are total energies of the whole system. Whether eigenvalues can stand in for them is best decided in a model solved exactly. Give each site $i$ one spin-up core orbital $c_i$ and one valence orbital $d_{i\sigma}$, and put two electrons in the valence shell:

$$H=\sum_i e_i n^c_i+\sum_\sigma\Big[-\frac{\delta}{2}n_{A\sigma}+\frac{\delta}{2}n_{B\sigma}-t\,(d^\dagger_{A\sigma}d_{B\sigma}+d^\dagger_{B\sigma}d_{A\sigma})\Big]-U\sum_i(1-n^c_i)\,n^v_i .$$

Here $n_i^v=n_{i\uparrow}+n_{i\downarrow}$, a core hole pulls the valence level of its own site down by $U>0$, valence electrons do not repel each other, and $s=e_B-e_A$. Absorption is $D=D_A+D_B$ with $D_i=d^\dagger_{i\uparrow}c_i$, the dipole element being the same on both sites and set to one.

Each $n^c_i$ commutes with $H$, so the final states have the hole on a definite site. $D_A|0\rangle$ has it on A and is orthogonal to every state with the hole on B. The cross terms vanish and $I=I_A+I_B$. You are right to add the curves. The question is the shift $S=\omega_A-\omega_B$ between their lowest lines.

**Q.** Then compute it.

**A.** With the core occupations fixed, $H$ is a one-electron problem for the valence shell. Let $x$ be the hole size on site $i$, so that $n^c_i\to1-x$. The values $x=0$ and $x=1$ are exact sectors, and values in between are a mean-field interpolation that I will need later. For a hole on A the diagonal of the $2\times2$ valence matrix is $(-\delta/2-Ux,\ \delta/2)$, and for a hole on B it is $(-\delta/2,\ \delta/2-Ux)$. The off-diagonal element is $-t$. The mean of the diagonal is $-Ux/2$ in both cases, and half of the B entry minus the A entry is $y_i=(\delta+\sigma_iUx)/2$ with $\sigma_A=+1$, $\sigma_B=-1$. A symmetric $2\times2$ matrix has eigenvalues equal to the mean plus or minus $\sqrt{y^2+t^2}$, so

$$\varepsilon_\pm(x)=-\frac{Ux}{2}\pm r_i(x),\qquad r_i(x)=\sqrt{y_i^2+t^2},\qquad r_0=r_i(0).$$

The ground state has both valence electrons in $\varepsilon_-(0)=-r_0$, so $E_0=e_A+e_B-2r_0$. After absorption on $i$ (call the other site $j$) two spin-up electrons fill both valence levels, and the spin-down electron sits lowest in $\varepsilon_-(1)$:

$$E_i^*=e_j+2\varepsilon_-(1)+\varepsilon_+(1)=e_j-\frac{3U}{2}-r_i(1).$$

Subtracting $E_0$ gives the onset, and subtracting the two onsets gives the shift:

$$\omega_i=E_i^*-E_0=-e_i-\frac{3U}{2}-r_i(1)+2r_0,\qquad S=E_A^*-E_B^*=s-\Delta r,$$

with $\Delta r=r_A(1)-r_B(1)$. The first term is the bare core-level difference. The second is the difference in the energy of the valence electrons in the field of the hole: $-r_i$ survives from $2\varepsilon_-+\varepsilon_+$ because the bonding level holds one electron more than the antibonding level.

Take round parameters $e_A=-290.5$, $e_B=-290$, $\delta=2$, $t=2$, $U=5$ eV, so $s=0.5$ eV. Then $r_0=\sqrt{1+4}=2.2361$, $r_A(1)=\sqrt{3.5^2+4}=4.0311$ and $r_B(1)=\sqrt{1.5^2+4}=2.5$ eV, and

$$\omega_A=290.5-7.5-4.0311+4.4721=283.4410\ \text{eV},$$
$$\omega_B=290-7.5-2.5+4.4721=284.4721\ \text{eV},$$
$$S=0.5-1.5311=-1.0311\ \text{eV}=-0.0379\ \text{hartree}.$$

A has the deeper bare core level and still absorbs first. Most of $-\Delta r$ is not relaxation. Its first-order part, $-U\delta/2r_0=-2.24$ eV, is the attraction of the hole to the unrelaxed valence charge, which is larger on A. Relaxation of the orbitals supplies the remaining $+0.70$ eV and favours B. Four decimals are kept only so that the arithmetic can be followed. The numerical check finds the same onsets, and the additivity of the two spectra, by diagonalizing $H$ in Fock space.

**Q.** Is there one line per site?

**A.** There are two. Let $u^\pm(x)$ be the valence eigenvectors and expand $d^\dagger_{i\uparrow}=u^-_i(0)\,b^\dagger_\uparrow+u^+_i(0)\,a^\dagger_\uparrow$ in the ground-state bonding and antibonding orbitals. The bonding spin-up orbital is full, so only $u^+_i(0)$ survives. Two spin-up electrons filling a two-dimensional space form the same state, up to a sign, in any basis. The spin-down electron starts in $u^-(0)$ and is projected on $u^\mp(1)$. The main line thus has weight $|u_i^+(0)|^2|\langle u^-(1)|u^-(0)\rangle|^2$, and a shake-up line at $\varepsilon_+(1)-\varepsilon_-(1)=2r_i(1)$ above it takes the rest of $|u_i^+(0)|^2$.

The amplitudes follow from the Hellmann–Feynman theorem. Only the $ii$ element depends on $x$, with slope $-U$, so $d\varepsilon_\pm/dx=-U|u^\pm_i|^2$. The closed form gives $d\varepsilon_\pm/dx=-U/2\pm r'$, the prime meaning $d/dx$. Equating the two,

$$|u_i^\pm|^2=\frac12\mp\frac{r_i'}{U},\qquad r_i'=\frac{y_iy_i'}{r_i}=\frac{\sigma_iU(\delta+\sigma_iUx)}{4r_i},$$

since $y_i'=\sigma_iU/2$. At $x=0$ the total weight is $(1-\sigma_i\delta/2r_0)/2$. The correctly aligned spectrum has lines at 283.44 eV (A, weight 0.253), 284.47 eV (B, 0.524), 289.47 eV (B shake-up, 0.200) and 291.50 eV (A shake-up, 0.023).

**Q.** Now apply my recipe. I expect it to reproduce $-1.03$ eV.

**A.** Your recipe places the main line of site $i$ at $\varepsilon_+(1)-\varepsilon_F$ of run $i$. In the neutral excited run the highest occupied level is $\varepsilon_+$ itself, so the line lands at 0. In the ionized run, where the core electron is removed and not replaced, $\varepsilon_F$ may be put anywhere from $\varepsilon_-$ to $\varepsilon_+$, and the valence levels are those of the neutral run because this model has no valence repulsion. Midgap, $\varepsilon_F=-U/2$, puts the line at $r_i(1)$, and $\varepsilon_F=\varepsilon_-$ puts it at $2r_i(1)$. The three conventions give

$$S_F=0,\qquad\Delta r=1.5311\ \text{eV},\qquad2\Delta r=3.0623\ \text{eV}.$$

None contains $s$, because no valence eigenvalue depends on $e_A$ or $e_B$. The first merges the peaks and the other two reverse their order. The $\Delta r$ term even enters with the wrong sign: the hole on A widens the valence gap more than the hole on B does ($\Delta r>0$), and a wider gap raises $\varepsilon_+$ relative to $\varepsilon_F$, while the same widening lowers the total energy of the three valence electrons.

**Q.** That is a molecule with a gap. In a metal with a large cell the Fermi level is the same in both runs.

**A.** Grant that. The model has no continuum, but the argument needs none. In an independent-particle picture of the final state, a line ending in level $f$ lies at

$$\omega=\omega_i+(\varepsilon_f-\varepsilon_L),$$

with $\varepsilon_L$ the lowest available level, because moving the excited electron from $L$ to $f$ costs $\varepsilon_f-\varepsilon_L$. In a metal $\varepsilon_L=\varepsilon_F$. A common Fermi level aligns the bracket, which is the energy of the final electron. The photon axis needs the offset $\omega_i$ as well, and setting $\varepsilon_F=0$ in both curves asserts $\omega_A=\omega_B$. That is the $S_F=0$ case, and its error relative to the true shift is $-S$.

**Q.** Then I keep the raw eigenvalues and shift nothing.

**A.** With a common zero you get $\varepsilon_+^A-\varepsilon_+^B=1.5311-0=1.5311$ eV, which is $\Delta r$ again since $-U/2$ cancels. In a periodic calculation the zero of the potential is a convention that two runs need not share. Let run $i$ carry a constant $V_i$. Every eigenvalue moves by $V_i$, so the raw shift is $\Delta r+V_A-V_B$, and $V_A=0.7$, $V_B=-1.1$ eV give $1.5311+1.8=3.3311$ eV. The total energy changes by $V_i(N-Z)$, because the same constant acts with opposite sign on the $N$ electrons and on the compensating positive charge $Z$. It is unchanged for a neutral state.

**Q.** Then use the difference $\varepsilon_+-\varepsilon_c$ within one run. The constant $V_i$ cancels and the core level is included.

**A.** Both points hold, and this scheme is exact at $U=0$, where it gives $S=s$. To see what it measures otherwise, move a fraction $x$ of an electron from core $i$ to the upper level:

$$E_i(x)=(1-x)e_i+e_j+2\varepsilon_-(x)+x\,\varepsilon_+(x).$$

Insert $\varepsilon_\pm$, using $2\varepsilon_-=-Ux-2r_i$ and $x\varepsilon_+=-Ux^2/2+xr_i$, and subtract $E_0$:

$$E_i(x)-E_0=-e_ix-Ux-\frac{Ux^2}{2}-(2-x)\,r_i(x)+2r_0 .$$

This vanishes at $x=0$ and equals $\omega_i$ at $x=1$. Its derivative, by the product rule on the last bracket, is

$$\frac{dE_i}{dx}=-e_i-U-Ux+r_i-(2-x)\,r_i'.$$

The core eigenvalue is the mean-field coefficient of $n^c_i$ in $H$, namely $\varepsilon_c=e_i+UN_i$, with $N_i$ the valence population on $i$. From the amplitudes,

$$UN_i=2\Big(\frac U2+r_i'\Big)+x\Big(\frac U2-r_i'\Big)=U+\frac{Ux}{2}+(2-x)\,r_i',$$

and therefore

$$g_i(x)\equiv\varepsilon_+-\varepsilon_c=-\frac{Ux}{2}+r_i-e_i-U-\frac{Ux}{2}-(2-x)\,r_i'=\frac{dE_i}{dx}.$$

Your eigenvalue difference is the slope of the energy curve at one point, and the onset is its total rise:

$$\omega_i=\int_0^1 g_i(x)\,dx .$$

This is Janak's theorem, and it is not special to the model. In Kohn–Sham theory with a local or gradient-corrected functional, write $E=\sum_kf_k\langle\phi_k|-\tfrac12\nabla^2|\phi_k\rangle+E_{\rm pot}[\rho]$ with spin densities $\rho=\sum_kf_k|\phi_k|^2$. At self-consistency $E$ is stationary under orbital changes that preserve orthonormality, so only the explicit dependence on $f_k$ counts, and $\partial E/\partial f_k=\langle\phi_k|-\tfrac12\nabla^2+\delta E_{\rm pot}/\delta\rho|\phi_k\rangle=\varepsilon_k$. With $f_c=1-x$ and $f_L=x$ the chain rule gives $dE/dx=\varepsilon_L-\varepsilon_c$. The integral requires one continuous self-consistent branch from $x=0$ to $x=1$.

**Q.** How far is the slope from the rise?

**A.** Integrate by parts, once with $x$ and once with $x-1$ as the antiderivative of 1. The first gives $\int_0^1g\,dx=g(1)-\int_0^1xg'\,dx$ and the second $\int_0^1g\,dx=g(0)+\int_0^1(1-x)g'\,dx$. The errors relative to $\omega_i$ are

$$g(1)-\omega=\int_0^1x\,g'\,dx,\qquad g(0)-\omega=-\int_0^1(1-x)\,g'\,dx .$$

In the model $g'=-U+2r'-(2-x)r''$, where one $r'$ comes from $r$ and one from the product rule. Differentiating $r'=yy'/r$ with $y'$ constant gives $r''=y'^2(1/r-y^2/r^3)=U^2t^2/4r^3$. Since $|y|<r$ we have $|r'|<U/2$, and $r''>0$, so $g'<0$ throughout and $g(1)<\omega<g(0)$ in this model.

For the core-hole runs, $r_A'(1)=2.1706$ eV gives $N_A=1.5+2.1706/5=1.9341$, $\varepsilon_c=-290.5+5(1.9341)=-280.829$ eV and $g_A(1)=1.531+280.829=282.360$ eV, an error of $-1.08$ eV. For B, $r_B'(1)=1.5$ eV gives $N_B=1.8$, $\varepsilon_c=-281$ eV and $g_B(1)=0+281=281$ eV, an error of $-3.47$ eV. The ground-state values are $g_A(0)=285.50$ and $g_B(0)=289.47$ eV, with errors $+2.06$ and $+5.00$ eV. That $\varepsilon_+^B(1)=0$ and that $g_B(0)$ coincides with the B shake-up line are accidents of the round numbers, which make $U\delta=2r_0^2$, equivalently $2r_B(1)=U$.

**Q.** The same element sits on both sites. Should the errors not cancel in the shift?

**A.** The term $-U$ in $g'$ does cancel, but the terms in $r'$ and $r''$ depend on the site. Subtract the two energy curves:

$$\mathcal D(x)=E_A(x)-E_B(x)=sx-(2-x)F(x),\qquad F=r_A-r_B .$$

The true shift is $\mathcal D(1)$, and the eigenvalue shift is $S_g(x)=g_A-g_B=\mathcal D'(x)$. With $\varrho(y)=\sqrt{y^2+t^2}$ we have $F=\varrho(\delta/2+Ux/2)-\varrho(\delta/2-Ux/2)$, whose Taylor series keeps only odd orders:

$$F=\sum_{k\ \rm odd}f_k\,(Ux)^k,\qquad f_k=\frac{2\,\varrho^{(k)}(\delta/2)}{k!\,2^k}.$$

Order $k$ contributes $-f_kU^k(2x^k-x^{k+1})$ to $\mathcal D$. Its value at $x=1$ is $-f_kU^k$ and its slope is $-f_kU^k[2kx^{k-1}-(k+1)x^k]$, so

$$S_g(x)-S=\sum_{k\ \rm odd}f_kU^k\big[1-2kx^{k-1}+(k+1)x^k\big].$$

For $k=1$ the bracket is $2x-1$ and $f_1=\varrho'(\delta/2)=\delta/2r_0$. To first order in $U$ the error in the shift is $+U\delta/2r_0$ at $x=1$ and $-U\delta/2r_0$ at $x=0$, which the check confirms at small $U$. For $\delta=0$ the function $\varrho$ is even about the expansion point, $F=0$, and the eigenvalue shift is exact. In the model the error comes from the same asymmetry that makes the valence orbitals inequivalent. Its size is set by the chosen $U$, $\delta$ and $t$ in a model without valence repulsion, and it is not an estimate for real sites. At $U=5$ eV the first-order value is 2.24 eV, against actual errors of $+2.39$ and $-2.94$ eV. It is only a guide there: $\varrho$ has branch points at $y=\pm it$, a distance $r_0$ from $\delta/2$, so the series needs $U/2<r_0$, and $2.5>2.24$.

**Q.** The bracket vanishes at $x=\tfrac12$. So eigenvalues do work, and the claim against them is overstated.

**A.** Stated without conditions, it is. Eigenvalues integrated over the occupation give $\omega_i$ exactly, because the integral is the total-energy difference. The Slater transition state is the midpoint rule for it. Expand $g$ about $\tfrac12$. The linear term integrates to zero and $\int_0^1(x-\tfrac12)^2dx=\tfrac1{12}$, so to leading order

$$g(\tfrac12)-\omega\approx-\frac{g''(\tfrac12)}{24},\qquad g''=3r''-(2-x)r''',\qquad r'''=-\frac{3r'r''}{r},$$

the last because $r''\propto r^{-3}$. For one site this error starts at $U^2$. In the shift, the $k=3$ bracket at $x=\tfrac12$ is $1-\tfrac64+\tfrac48=0$, a cancellation tied to the factor $2-x$ and so to this electron count. The $k=5$ bracket is $1-\tfrac{10}{16}+\tfrac6{32}=\tfrac9{16}$. The leading error is $\tfrac9{16}f_5U^5$ with $f_5=1.789\times10^{-4}$ eV$^{-4}$, and at $U=0.1$ eV the computed error divided by this law is 1.0000. At $U=5$ eV, outside the range of the series, the site errors are $-0.23$ and $-0.42$ eV. The transition state is a separate half-hole run for each site, so it does not rescue the full-hole eigenvalues you already have.

**Q.** My runs are ionized, with a full hole and no extra electron. Does that change anything?

**A.** The empty upper level drops out of $N_i$, so $UN_i=U+2r_i'$, and the gap is $-e_i-3U/2+r_i-2r_i'$ at $x=1$. For A this is $290.5-7.5+4.0311-4.3412=282.6899$ eV, for B it is $290-7.5+2.5-3=282$ eV, and the order is again reversed. The shifts, with errors relative to the exact value, are:

| scheme | $S$ (eV) | error (eV) |
|---|---|---|
| $E_A^*-E_B^*$ | $-1.03$ | 0 |
| $\varepsilon_F$ at $\varepsilon_+$ | 0 | $+1.03$ |
| $\varepsilon_F$ midgap; raw $\varepsilon_+$ | $+1.53$ | $+2.56$ |
| $\varepsilon_F$ at $\varepsilon_-$ | $+3.06$ | $+4.09$ |
| $g(0)$ | $-3.97$ | $-2.94$ |
| $g(\tfrac12)$ | $-0.84$ | $+0.19$ |
| $g(1)$ | $+1.36$ | $+2.39$ |
| ionized gap | $+0.69$ | $+1.72$ |

An ionized run can be used with its total energy. The ion has $E_i^+=e_j+2\varepsilon_-(1)$, so the binding energy $I_i=E_i^+-E_0$ obeys $\omega_i=I_i+\varepsilon_+(1)$. For A this reads $281.9099+1.5311=283.4410$ eV. A constant $V$ changes $I_i$ by $-V$, as $N-Z=-1$, and $\varepsilon_+$ by $+V$, so the sum is invariant. The relation is exact here because $\varepsilon_+$ does not change while the electron is added. A charged periodic cell has further size-dependent terms that the model lacks.

**Q.** All this rests on a toy. What does a real Kohn–Sham calculation show?

**A.** Take CO at a chosen bond length of 1.13 Å, in spin-unrestricted, nonrelativistic Slater–VWN5 LDA with an uncontracted cc-pVDZ basis of 52 functions. A spin-up 1s electron goes to $\pi^*$, shared equally by the two degenerate orbitals, so Janak's theorem gives $dE/dx=\tfrac12\varepsilon_{\pi^*}+\tfrac12\varepsilon_{\pi^*}-\varepsilon_{1s}$. The final state is not a pure singlet, and carbon and oxygen are different edges. The example therefore tests eigenvalues against total energies at one level of theory and says nothing about agreement with measurement.

The finite-difference slope at $x=\tfrac12$ is 284.522 eV for C and 530.753 eV for O, and the eigenvalue gaps are 284.523 and 530.754 eV. The total-energy onsets are 283.2 eV (10.41 hartree) and 529.1 eV (19.44 hartree). Relative to these, $g(0)=267.6$ and $507.5$ eV err by $-15.6$ and $-21.6$ eV, $g(1)=291.8$ and $542.1$ eV by $+8.6$ and $+13.0$ eV, and $g(\tfrac12)$ by $+1.35$ and $+1.63$ eV. The O–C separation is 245.9 eV from total energies, 239.9 from $g(0)$, 246.2 from $g(\tfrac12)$ and 250.3 from $g(1)$. The $\pi^*$ eigenvalues of the two core-hole runs, $-4.23$ and $-3.40$ eV, differ by 0.83 eV and carry no trace of the separation. These values are not converged in the basis to the digits shown. An uncontracted cc-pVTZ basis lowers the onsets by 0.3 eV (C) and 0.4 eV (O), the gaps $g$ by 0.2 to 0.5 eV, the four separations by about 0.1 eV and the $\pi^*$ eigenvalues by about 0.2 eV, while the errors of $g$ change by at most 0.1 eV.

**Q.** The end-point errors have the opposite sign from the model.

**A.** They do: here $g(0)<g(\tfrac12)<g(1)$, so the inequality proved for the model does not hold in this LDA calculation. The three values fix this ordering. They do not show that $g$ rises monotonically between them, and they do not isolate the cause. What carries over is the identity $\omega=\int g\,dx$, together with end-point errors of many eV in the absolute onset. CO compares two elements, so it does not show how much of these errors survives in the shift between two atoms of one element. In the model that part starts at $\pm U\delta/2r_0$ and vanishes at $\delta=0$. In a real molecule it can cancel almost entirely, even between unlike sites. For the terminal and central N of N$_2$O (N–N 1.128 Å, N–O 1.184 Å, same functional and basis type), the end-point errors are about $-18$ and $+10$ eV on each atom, yet $g(0)$, $g(\tfrac12)$ and $g(1)$ all reproduce the total-energy shift of 3.5 eV within 0.05 eV. The Fermi-level alignment gives 0 and the raw $\pi^*$ eigenvalues give $-0.5$ eV. The reversed order from $g(1)$ in the model shows that the eigenvalue gap carries no guarantee, not that it usually fails.

The ionized-run relation also fails in this LDA calculation, where $\varepsilon_{\pi^*}$ moves as the level is filled. For C, $I+\varepsilon_{\pi^*}=292.9-15.4=277.5$ eV lies 5.7 eV below $\omega$, and for O, $537.8-14.1=523.7$ eV lies 5.4 eV below. Janak's theorem for the $\pi^*$ filling $y$ at full hole gives $\omega-I=\int_0^1\varepsilon_{\pi^*}(y)\,dy$, so the deficit is $\int_0^1[\varepsilon_{\pi^*}(y)-\varepsilon_{\pi^*}(0)]\,dy$. A linear rise would make it half the total rise, $(15.41-4.23)/2=5.59$ eV for C and $(14.10-3.40)/2=5.35$ eV for O, close to the computed 5.67 and 5.44 eV. The two deficits differ by only about 0.2 eV, so this scheme gives a fair separation in this CO calculation. With uncontracted cc-pVTZ the deficits become 5.60 and 5.37 eV, and their difference stays near 0.2 eV.

**Q.** What do I do with my two curves?

**A.** For each site, converge the neutral state with the hole on $i$ and the electron in the lowest empty level, in the same cell and with the same settings. Shift curve $i$ so that its level $\varepsilon_L$, bright or dark, falls at $E_i^*-E_0$. Lines above $L$ are then placed by $\varepsilon_f-\varepsilon_L$, which is exact only in the independent-particle picture. For sites in one system $E_0$ cancels in $S$, and for sites in different systems each needs its own. If a core-hole pseudopotential adds a constant $C$ to $E_i^*$ that is the same for every atom of the element, then $(E_A^*+C)-(E_B^*+C)=S$, and only the absolute scale needs $C$. The shift so obtained still carries the errors of the functional and of the cell size, and it refers to the intended final state only if the hole stays on site $i$ and the electron stays in level $L$ throughout the self-consistent cycle.

## Values computed for the example and the checks

```
model inputs: e_A=-290.5 e_B=-290.0 s=0.5 d=2.0 t=2.0 U=5.0 eV
r_0 = 2.2361 eV, E_0 = -584.9721 eV
site A: r(1)=4.0311 eps-=-6.5311 eps+=1.5311 eV; r'(1)=2.1706 eV
site A: E*=-301.5311 onset=283.4410 shake-up=291.5033 eV; weights 0.2532 0.0232
site A x=0: N_i=1.4472 eps_c=-283.2639 g=285.5000 g-w=2.0590 eV
site A x=0.5: N_i=1.8106 eps_c=-281.4472 g=283.2076 g-w=-0.2334 eV
site A x=1: N_i=1.9341 eps_c=-280.8294 g=282.3605 g-w=-1.0805 eV
site A ionized run: I=281.9099 I+eps+=283.4410 gap=282.6899 eV
site B: r(1)=2.5000 eps-=-5.0000 eps+=0.0000 eV; r'(1)=1.5000 eV
site B: E*=-300.5000 onset=284.4721 shake-up=289.4721 eV; weights 0.5236 0.2000
site B x=0: N_i=0.5528 eps_c=-287.2361 g=289.4721 g-w=5.0000 eV
site B x=0.5: N_i=1.3430 eps_c=-283.2849 g=284.0504 g-w=-0.4217 eV
site B x=1: N_i=1.8000 eps_c=-281.0000 g=281.0000 g-w=-3.4721 eV
site B ionized run: I=284.4721 I+eps+=284.4721 gap=282.0000 eV
r_A - r_B = 1.5311 eV
exact shift S = -1.0311 eV = -0.037893 hartree
S, Fermi level at LUMO / midgap / HOMO: 0.0000 / 1.5311 / 3.0623 eV
S, raw LUMO: 1.5311 eV; with V_A=0.7, V_B=-1.1 eV: 3.3311 eV
S from g(0): -3.9721 eV, error -2.9410 eV
S from g(0.5): -0.8428 eV, error 0.1883 eV
S from g(1): 1.3605 eV, error 2.3916 eV
S from ionized-run gap: 0.6899 eV
first-order error U d/(2 r_0) at U=5.0 eV: 2.2361 eV
f5 = 1.7889e-04 eV^-4; midpoint error / fifth-order law at U=0.1 eV: 1.0000
CO: R=1.13 angstrom, 52 basis functions, E_0=-3059.596 eV, eps_pi*=-1.893 eV
CO C1s: w=283.17 eV = 10.4065 hartree; dE/dx(1/2)=284.522 eV
CO C1s: g(0)=267.59 g(1/2)=284.523 g(1)=291.76 eV
CO C1s: errors -15.59 1.35 8.59 eV; eps_pi*(1)=-4.23 eV
CO C1s ionized: I=292.92 eps_pi*=-15.41 sum=277.51 w-sum=5.67 eV
CO O1s: w=529.12 eV = 19.4448 hartree; dE/dx(1/2)=530.753 eV
CO O1s: g(0)=507.52 g(1/2)=530.754 g(1)=542.09 eV
CO O1s: errors -21.60 1.63 12.97 eV; eps_pi*(1)=-3.40 eV
CO O1s ionized: I=537.77 eps_pi*=-14.10 sum=523.68 w-sum=5.44 eV
CO O-C separation: total energy 245.94, g(0) 239.93, g(1/2) 246.23, g(1) 250.33 eV
CO O-C difference of eps_pi*(1): 0.83 eV
```
